**Hylleraas functional for hydrogen in a uniform field**

The program tests that minimizing $J[\varphi]=\langle\varphi|H_0-E_0|\varphi\rangle+2\langle\varphi|z|\psi_0\rangle$ gives the polarizability $\alpha=-2J=4$ for $\varphi=a\,z\,\psi_0$ and the exact $9/2$ for $\varphi=(a\,z+b\,z\,r)\psi_0$, in atomic units. Here $H_0$, $E_0$ and $\psi_0$ are the Hamiltonian, energy and wavefunction of the hydrogen ground state without the field, $z$ is the coordinate along the field and $r$ is the distance from the nucleus. The matrix elements are computed by quadrature from the Hamiltonian itself and asserted to agree with the gradient formula. Symbolic algebra asserts that the two-term function solves the first-order equation, and random trial functions are asserted to respect the minimum and the quadratic error law. A separate diagonalization of the full Hamiltonian at finite field, extrapolated to zero field, gives $\alpha=4.5000$. The output shows that a third term $z\,r^2\psi_0$ leaves $\alpha$ at 4.5. For a field of 0.1 V/Å it lists an energy shift of $-2.315\times10^{-4}$ eV from the two-term function and $-2.316\times10^{-4}$ eV from the diagonalization.

## Check in Python

```python
"""Hylleraas functional for the hydrogen atom in a uniform field F along z.

Result under test (atomic units):
  J[phi] = <phi|H0-E0|phi> + 2<phi|z|psi0>,  polarizability alpha = -2 min J
  phi = a z psi0            gives alpha = 4   (lower bound)
  phi = (a z + b z r) psi0  gives alpha = 9/2 (exact)
H0 = -Laplacian/2 - 1/r, E0 = -1/2, psi0 = exp(-r)/sqrt(pi).
The electron's energy in the field is +F z. r is the distance from the
nucleus and c the cosine of the polar angle, so z = r c.
"""
from math import factorial, pi, sqrt
import numpy as np
import sympy as sp
from scipy.linalg import eigh
from scipy.constants import physical_constants as pc

bohr = pc["Bohr radius"][0] * 1e10               # angstrom
hartree = pc["Hartree energy in eV"][0]          # eV
field_unit = hartree / bohr                      # V/angstrom

r, c = sp.symbols("r c", positive=True)
z = r * c
psi0 = sp.exp(-r) / sp.sqrt(sp.pi)
E0 = -sp.Rational(1, 2)


def apply_h0(g):
    """Field-free Hamiltonian acting on an axially symmetric function."""
    lap = sp.diff(r**2 * sp.diff(g, r), r) / r**2
    lap += sp.diff((1 - c**2) * sp.diff(g, c), c) / r**2
    return -lap / 2 - g / r


# Quadrature over all space for integrands decaying as exp(-2r)
x_lag, w_lag = np.polynomial.laguerre.laggauss(24)
x_leg, w_leg = np.polynomial.legendre.leggauss(10)
R, C = np.meshgrid(x_lag / 2, x_leg, indexing="ij")
W = np.outer(w_lag * np.exp(x_lag) / 2, w_leg) * 2 * pi * R**2


def integral(expr):
    return float(np.sum(W * sp.lambdify((r, c), expr, "numpy")(R, C)))


# Moments of the ground state
assert abs(integral(psi0**2) - 1) < 1e-10
for n in range(1, 5):
    moment = factorial(n + 2) / 2**(n + 1)
    assert abs(integral(r**n * psi0**2) - moment) < 1e-9
    assert abs(integral(z**2 * r**(n - 1) * psi0**2)
               - factorial(n + 3) / 2**(n + 2) / 3) < 1e-8

# Matrix of H0-E0 from the operator itself, against the gradient formula
factors = [z, z * r, z * r**2]
A = np.zeros((3, 3))
A_grad = np.zeros((3, 3))
for i, f in enumerate(factors):
    for j, g in enumerate(factors):
        hg = apply_h0(g * psi0) - E0 * g * psi0
        A[i, j] = integral(f * psi0 * hg)
        grad = (sp.diff(f, r) * sp.diff(g, r)
                + (1 - c**2) / r**2 * sp.diff(f, c) * sp.diff(g, c))
        A_grad[i, j] = integral(grad * psi0**2) / 2
B = np.array([integral(f * z * psi0**2) for f in factors])
assert np.allclose(A, A_grad, atol=1e-8)
assert np.allclose(A[:2, :2], [[0.5, 1], [1, 3]], atol=1e-9)
assert np.allclose(B[:2], [1, 2.5], atol=1e-9)


def J(coef):
    n = len(coef)
    return float(coef @ A[:n, :n] @ coef + 2 * B[:n] @ coef)


best = [np.linalg.solve(A[:n, :n], -B[:n]) for n in (1, 2, 3)]
alpha = [-2 * J(coef) for coef in best]
assert np.allclose(best[0], [-2], atol=1e-8)
assert np.allclose(best[1], [-1, -0.5], atol=1e-8)
assert np.allclose(best[2], [-1, -0.5, 0], atol=1e-7)
assert np.allclose(alpha, [4, 4.5, 4.5], atol=1e-8)

# First-order equation: solved by the two-term function, not by one term
phi_one = -2 * z * psi0
phi_two = -(z + z * r / 2) * psi0
res_one = apply_h0(phi_one) - E0 * phi_one + z * psi0
res_two = apply_h0(phi_two) - E0 * phi_two + z * psi0
assert sp.simplify(res_two) == 0
assert sp.simplify(res_one - z * (1 - 2 / r) * psi0) == 0
assert abs(integral(z * psi0 * res_one)) < 1e-9

# Minimum property and quadratic error, for random trial functions
rng = np.random.default_rng(3)
for _ in range(200):
    trial = rng.normal(size=3)
    delta = trial - np.array([-1, -0.5, 0])
    assert J(trial) >= -2.25 - 1e-8
    assert abs(J(trial) + 2.25 - delta @ A @ delta) < 1e-7
delta_one = phi_one - phi_two
gap = integral(delta_one * (apply_h0(delta_one) - E0 * delta_one))
assert abs(J(best[0]) - J(best[1]) - gap) < 1e-8

# Energy expectation value of psi0 + F phi in the full Hamiltonian
norms = []
for phi, coef in ((phi_one, best[0]), (phi_two, best[1])):
    F_test = 0.05
    state = psi0 + F_test * phi
    h_state = apply_h0(state) + F_test * z * state
    quotient = integral(state * h_state) / integral(state**2)
    N = integral(phi**2)
    norms.append(N)
    formula = -0.5 + F_test**2 * J(coef) / (1 + F_test**2 * N)
    assert abs(quotient - formula) < 1e-9
E3 = integral(phi_two * z * phi_two)
assert abs(E3) < 1e-9

# Independent road: diagonalize H0 + F z in functions r^(p-1) exp(-r) Y_l0
basis = [(l, l + 1 + k) for l in range(4) for k in range(5)]


def mom(n):
    return factorial(n) / 2**(n + 1)


size = len(basis)
S, H, Z = (np.zeros((size, size)) for _ in range(3))
for i, (l, p) in enumerate(basis):
    for j, (m, q) in enumerate(basis):
        scale = 1 / sqrt(mom(2 * p) * mom(2 * q))
        if l == m:
            S[i, j] = scale * mom(p + q)
            H[i, j] = scale * ((l * (l + 1) - q * (q - 1)) / 2 * mom(p + q - 2)
                               + (q - 1) * mom(p + q - 1) - mom(p + q) / 2)
        if abs(l - m) == 1:
            low = min(l, m)
            angle = (low + 1) / sqrt((2 * low + 1) * (2 * low + 3))
            Z[i, j] = scale * angle * mom(p + q + 1)


def ground(F):
    energies, vectors = eigh(H + F * Z, S)
    return energies[0], vectors[:, 0]


def density_on_axis(vector, radius, side):
    value = sum(v * side**l * sqrt((2 * l + 1) / (4 * pi))
                * radius**(p - 1) * np.exp(-radius) / sqrt(mom(2 * p))
                for v, (l, p) in zip(vector, basis))
    return value**2


e_zero = ground(0.0)[0]
assert abs(e_zero + 0.5) < 1e-9


def alpha_field(F):
    return -(ground(F)[0] + ground(-F)[0] - 2 * e_zero) / F**2


# Combining two fields removes the error proportional to F^2
alpha_diag = (4 * alpha_field(0.004) - alpha_field(0.008)) / 3
assert abs(alpha_diag - 4.5) < 2e-4
assert abs(ground(0.008)[0] - ground(-0.008)[0]) < 1e-9

# Worked example
field = 0.1                                      # V/angstrom
F = field / field_unit
shift = [-a * F**2 / 2 * hartree for a in alpha[:2]]
e_F, vec = ground(F)
shift_diag = (e_F - e_zero) * hartree
dipole = alpha[1] * F * bohr
dipole_diag = -(vec @ Z @ vec) * bohr
assert abs(shift_diag / shift[1] - 1) < 1e-3
assert abs(dipole_diag / dipole - 1) < 1e-3

a_one, (a_two, b_two) = best[0][0], best[1]
r_cross = (a_one - a_two) / b_two
assert abs(r_cross - 2) < 1e-7
profile = []
for distance in (0.5, 2.0):                      # angstrom
    d = distance / bohr
    one = -2 * F * a_one * d
    two = -2 * F * (a_two * d + b_two * d**2)
    full = (density_on_axis(vec, d, -1) - density_on_axis(vec, d, 1)) \
        / (2 * np.exp(-2 * d) / pi)
    assert abs(full / two - 1) < 5e-3
    assert (one > two) == (d < r_cross)
    profile.append((distance, one, two, full))

# Scaling error in the first-order function: quadratic against linear
eps = 0.1
phi_bad = (1 + eps) * phi_two
alpha_J = -2 * (integral(phi_bad * (apply_h0(phi_bad) - E0 * phi_bad))
                + 2 * integral(phi_bad * z * psi0))
alpha_dip = -2 * integral(psi0 * z * phi_bad)
assert abs(alpha_J - 4.5 * (1 - eps**2)) < 1e-8
assert abs(alpha_dip - 4.5 * (1 + eps)) < 1e-8

vol = bohr**3
print("Algebra, atomic units")
print(f"<z|H0-E0|z>, <z|H0-E0|zr>: {A[0,0]:.6f}, {A[0,1]:.6f}")
print(f"<zr|H0-E0|zr>: {A[1,1]:.6f}")
print(f"<z z>, <zr z>: {B[0]:.6f}, {B[1]:.6f}")
print(f"one term: a = {a_one:.6f}, J = {J(best[0]):.6f}")
print(f"two terms: a = {a_two:.6f}, b = {b_two:.6f}")
print(f"two terms: J = {J(best[1]):.6f}")
print(f"alpha with 1, 2, 3 terms: " + ", ".join(f"{a:.6f}" for a in alpha))
print(f"alpha from diagonalization: {alpha_diag:.4f}")
print(f"J gap between one and two terms: {gap:.6f}")
print(f"norm N, one and two terms: {norms[0]:.4f}, {norms[1]:.4f}")
print("Conversion factors")
print(f"1 bohr = {bohr:.6f} angstrom")
print(f"1 hartree = {hartree:.5f} eV")
print(f"1 a.u. of field = {field_unit:.4f} V/angstrom")
print("Worked example, hydrogen atom")
print(f"field: {field:.3f} V/angstrom")
print(f"field in atomic units: {F:.6e}")
print(f"alpha, one term: {alpha[0]*vol:.4f} angstrom^3")
print(f"alpha, two terms: {alpha[1]*vol:.4f} angstrom^3")
print(f"energy shift, one term: {shift[0]:.4e} eV")
print(f"energy shift, two terms: {shift[1]:.4e} eV")
print(f"energy shift, diagonalization: {shift_diag:.4e} eV")
print(f"induced dipole, two terms: {dipole:.4e} e angstrom")
print(f"induced dipole, diagonalization: {dipole_diag:.4e} e angstrom")
print(f"radius where both trials agree: {r_cross*bohr:.4f} angstrom")
print("Relative density change on the axis, side z < 0")
print("(diagonalization: half the difference of the two sides)")
for distance, one, two, full in profile:
    print(f"at {distance:.1f} angstrom, one term: {100*one:.3f} percent")
    print(f"at {distance:.1f} angstrom, two terms: {100*two:.3f} percent")
    print(f"at {distance:.1f} angstrom, diagonal.: {100*full:.3f} percent")
print(f"First-order function scaled by {1+eps:.2f}")
print(f"alpha from functional: {alpha_J*vol:.4f} angstrom^3")
print(f"alpha from dipole formula: {alpha_dip*vol:.4f} angstrom^3")
print(f"error of functional: {100*(alpha_J/alpha[1]-1):.2f} percent")
print(f"error of dipole formula: {100*(alpha_dip/alpha[1]-1):.2f} percent")
print("tests ok")
```

It prints:

```
Algebra, atomic units
<z|H0-E0|z>, <z|H0-E0|zr>: 0.500000, 1.000000
<zr|H0-E0|zr>: 3.000000
<z z>, <zr z>: 1.000000, 2.500000
one term: a = -2.000000, J = -2.000000
two terms: a = -1.000000, b = -0.500000
two terms: J = -2.250000
alpha with 1, 2, 3 terms: 4.000000, 4.500000, 4.500000
alpha from diagonalization: 4.5000
J gap between one and two terms: 0.250000
norm N, one and two terms: 4.0000, 5.3750
Conversion factors
1 bohr = 0.529177 angstrom
1 hartree = 27.21139 eV
1 a.u. of field = 51.4221 V/angstrom
Worked example, hydrogen atom
field: 0.100 V/angstrom
field in atomic units: 1.944690e-03
alpha, one term: 0.5927 angstrom^3
alpha, two terms: 0.6668 angstrom^3
energy shift, one term: -2.0582e-04 eV
energy shift, two terms: -2.3154e-04 eV
energy shift, diagonalization: -2.3157e-04 eV
induced dipole, two terms: 4.6309e-03 e angstrom
induced dipole, diagonalization: 4.6318e-03 e angstrom
radius where both trials agree: 1.0584 angstrom
Relative density change on the axis, side z < 0
(diagonalization: half the difference of the two sides)
at 0.5 angstrom, one term: 0.735 percent
at 0.5 angstrom, two terms: 0.541 percent
at 0.5 angstrom, diagonal.: 0.541 percent
at 2.0 angstrom, one term: 2.940 percent
at 2.0 angstrom, two terms: 4.248 percent
at 2.0 angstrom, diagonal.: 4.250 percent
First-order function scaled by 1.10
alpha from functional: 0.6602 angstrom^3
alpha from dipole formula: 0.7335 angstrom^3
error of functional: -1.00 percent
error of dipole formula: 10.00 percent
tests ok
```
